**Cutoff frequency of a Schottky detector: circuit, rectified current and neglected effects**

The program tests fc = 1/(2π Rs Cj), where Rs is the series resistance and Cj the junction capacitance; 5 ohm and 10 fF give 3.18 THz. It integrates the nonlinear circuit equation in time and asserts that the rectified current agrees with the second-order formula to 0.1 % at three frequencies. Root searches on circuit impedances and powers confirm the half-response frequency for an ideal voltage source (3.19 THz), for a 50 ohm source (0.296 THz) and at fixed absorbed power (0.140 THz). For a GaAs diode with rough typical parameters, the contact area is found from the bias current and the capacitance, and the depletion capacitance is asserted to agree within 1 % with a numerical derivative of the charge from Poisson's equation. The impedance of the undepleted layer, with electron inertia and displacement current, is compared with a quadrature over the decaying velocity response. The output shows that this impedance lowers the squared voltage ratio at fc from 0.499 to 0.098 and the half-response frequency to 2.54 THz. The depletion width divided by the thermal velocity sqrt(kT/m), the skin depth, the tunnelling energy and an upper bound of the trap emission frequency are printed as estimates.

## Check in Python

```python
# Result under test: a Schottky detector with series resistance Rs and junction
# capacitance Cj has the cutoff frequency fc = 1/(2 pi Rs Cj).
# Circuit: Rs in series with (Cj parallel to Rj), Rj = VT/I0, VT = kT/q.
# r = Rs/Rj, x = f/fc. SI units inside; engineering units in the output.
# The GaAs parameters are rough typical values used to size neglected effects.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

q, kB, h, eps0, me = sc.e, sc.k, sc.h, sc.epsilon_0, sc.m_e
pi = np.pi
Rs, Cj = 5.0, 10e-15
T, I0 = 300.0, 10e-6
VT = kB * T / q
Rj = VT / I0
r = Rs / Rj
fc = 1 / (2 * pi * Rs * Cj)


def junction_impedance(f):
    return 1 / (1 / Rj + 2j * pi * f * Cj)


def response(f, series):
    """Squared ratio of junction voltage to source voltage."""
    zj = junction_impedance(f)
    return abs(zj / (series + zj)) ** 2


def half_frequency(series):
    low = response(0.0, series)
    return brentq(lambda f: response(f, series) - low / 2, 1e9, 1e14)


# The definition: equal reactance and resistance, found by root search.
f_equal = brentq(lambda f: abs(1 / (2j * pi * f * Cj)) - Rs, 1e10, 1e14)
assert abs(f_equal / fc - 1) < 1e-9
f_voltage = half_frequency(Rs)
assert abs(f_voltage / (fc * (1 + r)) - 1) < 1e-8


# Rectified current from time integration of the nonlinear circuit.
def rectified_current(x, amplitude):
    period = 2 * pi / x
    steps = int(np.ceil(period / 0.02))
    dt = period / steps
    periods = int(np.ceil(40 / period)) + 1

    def diode(v):
        return I0 * np.expm1(v / VT)

    def slope(t, v):
        return amplitude * np.cos(x * t) - v - Rs * diode(v)

    v, total = 0.0, 0.0
    for n in range(periods * steps):
        t = n * dt
        if n >= (periods - 1) * steps:
            total += diode(v)
        k1 = slope(t, v)
        k2 = slope(t + dt / 2, v + dt * k1 / 2)
        k3 = slope(t + dt / 2, v + dt * k2 / 2)
        k4 = slope(t + dt, v + dt * k3)
        v += dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return total / steps


V_test = 1e-3
simulated = {}
for x in (0.05, 1.0, 2.0):
    simulated[x] = rectified_current(x, V_test)
    formula = I0 * V_test**2 / (4 * VT**2) / ((1 + r) * ((1 + r)**2 + x**2))
    # quartic terms of the exponential are of relative order 1e-4 here
    assert abs(simulated[x] / formula - 1) < 1e-3


# Share of the absorbed power that reaches the junction resistance.
def junction_power_share(f):
    zj = junction_impedance(f)
    current = 1 / (Rs + zj)
    p_junction = abs(current * zj) ** 2 / (2 * Rj)
    p_series = abs(current) ** 2 * Rs / 2
    return p_junction / (p_junction + p_series)


share_low = junction_power_share(0.0)
f_power = brentq(lambda f: junction_power_share(f) - share_low / 2, 1e9, 1e13)
assert abs(f_power / (fc * np.sqrt(r * (1 + r))) - 1) < 1e-8
assert abs(junction_power_share(fc) * (1 + r + 1 / r) - 1) < 1e-9

# Source resistance and parasitic capacitance.
Ra, Cp = 50.0, 5e-15
f_source = half_frequency(Rs + Ra)
R_parallel = (Rs + Ra) * Rj / (Rs + Ra + Rj)
assert abs(f_source * 2 * pi * R_parallel * Cj - 1) < 1e-8
f_parasitic = 1 / (2 * pi * Rs * (Cj + Cp))

# GaAs contact that has the given capacitance at the given current.
N, mobility, mass, eps = 2e23, 0.35, 0.067 * me, 12.9 * eps0
L_epi = 100e-9
Nc = 2 * (2 * pi * mass * kB * T / h**2) ** 1.5
richardson = 4 * pi * q * mass * kB**2 / h**3
v_mean = np.sqrt(8 * kB * T / (pi * mass))
assert abs(richardson * T**2 / (q * Nc * v_mean / 4) - 1) < 1e-9


def filling(eta):
    f = lambda u: 2 * u * u / (1 + np.exp(u * u - eta))
    return 2 / np.sqrt(pi) * quad(f, 0, 8)[0]


eta = brentq(lambda e: filling(e) - N / Nc, -5, 5)
xi = -eta * VT
xi_boltzmann = VT * np.log(Nc / N)


def bending(area):
    return VT * np.log(richardson * T**2 * area / I0) - xi


def depletion_width(area):
    return np.sqrt(2 * eps * (bending(area) - VT) / (q * N))


def capacitance_excess(area_um2):
    """Relative excess over Cj; the area in um2 suits the solver tolerance."""
    a = area_um2 * 1e-12
    return eps * a / depletion_width(a) / Cj - 1


area = brentq(capacitance_excess, 0.5, 20.0) * 1e-12
W, psi = depletion_width(area), bending(area)
assert abs(eps * area / W / Cj - 1) < 1e-9
radius = np.sqrt(area / pi)


def contact_charge(potential):
    rho = lambda p: q * N * (1 - np.exp(-p / VT))
    return area * np.sqrt(2 * eps * quad(rho, 0, potential)[0])


dpsi = 1e-4
C_numeric = (contact_charge(psi + dpsi) - contact_charge(psi - dpsi)) / (2 * dpsi)
# the depletion formula drops terms of order exp(-psi/VT), about 1e-3
assert abs(C_numeric / Cj - 1) < 0.01

# Carrier inertia and displacement current in the undepleted layer.
sigma0 = q * N * mobility
tau = mobility * mass / q
wp = np.sqrt(N * q**2 / (mass * eps))
fp = wp / (2 * pi)
R_epi = L_epi / (sigma0 * area)
assert 0 < R_epi < Rs


def epi_impedance(f):
    w = 2 * pi * f
    return R_epi / (1 / (1 + 1j * w * tau) + 1j * w * eps / sigma0)


wc = 2 * pi * fc
re_part = quad(lambda u: np.exp(-u) * np.cos(wc * tau * u), 0, 40, limit=200)[0]
im_part = -quad(lambda u: np.exp(-u) * np.sin(wc * tau * u), 0, 40, limit=200)[0]
Z_quad = R_epi / (re_part + 1j * im_part + 1j * wc * eps / sigma0)
assert abs(Z_quad / epi_impedance(fc) - 1) < 1e-6
s = (fc / fp) ** 2
real_formula = R_epi / ((1 - s) ** 2 + s / (wp * tau) ** 2)
assert abs(Z_quad.real / real_formula - 1) < 1e-6
f_grid = np.linspace(0.05e12, 8e12, 8000)
f_peak = f_grid[np.argmax(epi_impedance(f_grid).real)]
assert abs(f_peak / fp - 1) < 0.05


def inertial_series(f):
    return Rs - R_epi + epi_impedance(f)


def inertial_excess(f):
    return response(f, inertial_series(f)) - response(0.0, Rs) / 2


below = np.linspace(0.05e12, fc, 2000)
signs = np.sign([inertial_excess(f) for f in below])
assert np.count_nonzero(np.diff(signs)) == 1
f_inertial = brentq(inertial_excess, below[0], fc)
Z_total = inertial_series(fc)

# Further estimates.
t_cross = W / np.sqrt(kB * T / mass)
N_plus, mobility_plus = 5e24, 0.15
skin = np.sqrt(2 / (wc * sc.mu_0 * q * N_plus * mobility_plus))
E00 = sc.hbar * wp / 2 / q
trap_section = 1e-19
f_trap = trap_section * v_mean * Nc / (2 * pi)
assert f_trap < 0.01 * fc


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Series resistance Rs", Rs, "ohm")
show("Junction capacitance Cj", Cj * 1e15, "fF")
show("Time constant Rs*Cj", Rs * Cj * 1e15, "fs")
show("Cutoff frequency fc", fc / 1e12, "THz")
show("Temperature", T, "K")
show("Thermal voltage kT/q", VT * 1e3, "mV")
show("Bias current I0", I0 * 1e6, "microampere")
show("Junction resistance Rj", Rj, "ohm")
show("Ratio r = Rs/Rj", r)
show("Half-response frequency, ideal voltage source", f_voltage / 1e12, "THz")
show("Test signal amplitude", V_test * 1e3, "mV")
for x in simulated:
    show(f"Simulated rectified current at f/fc = {x}", simulated[x] * 1e9, "nA")
show("Junction power share at zero frequency", share_low)
show("Junction power share at fc", junction_power_share(fc))
show("Frequency where the power share halves", f_power / 1e12, "THz")
show("Source resistance Ra", Ra, "ohm")
show("Half-response frequency with Ra", f_source / 1e12, "THz")
show("Parasitic capacitance", Cp * 1e15, "fF")
show("Cutoff with parasitic capacitance", f_parasitic / 1e12, "THz")
show("GaAs doping", N / 1e6, "cm^-3")
show("GaAs mobility", mobility * 1e4, "cm2/Vs")
show("GaAs effective mass", mass / me, "electron masses")
show("GaAs relative permittivity", eps / eps0)
show("Undepleted layer thickness", L_epi * 1e9, "nm")
show("Band edge above Fermi level, Fermi statistics", xi * 1e3, "meV", 3)
show("Same, Boltzmann statistics", xi_boltzmann * 1e3, "meV", 3)
show("Band bending at operating point", psi, "V", 3)
show("Depletion width", W * 1e9, "nm", 3)
show("Contact area", area * 1e12, "um2", 3)
show("Contact radius", radius * 1e6, "um", 3)
show("Capacitance from Poisson charge", C_numeric * 1e15, "fF")
show("Undepleted layer resistance R_epi", R_epi, "ohm", 3)
show("Scattering time tau", tau * 1e15, "fs", 3)
show("Product omega_c*tau", wc * tau, "", 3)
show("Plasma frequency", fp / 1e12, "THz", 3)
show("Peak of Re Z_epi at", f_peak / 1e12, "THz", 3)
show("Re Z_epi / R_epi at fc", epi_impedance(fc).real / R_epi, "", 3)
show("Series resistance at fc with inertia", Z_total.real, "ohm", 3)
show("Series reactance at fc with inertia", Z_total.imag, "ohm", 3)
show("Squared voltage ratio at fc, constant Rs", response(fc, Rs), "", 3)
show("Squared voltage ratio at fc, inertia", response(fc, Z_total), "", 3)
show("Half-response frequency with inertia", f_inertial / 1e12, "THz", 3)
show("Depletion width / sqrt(kT/m)", t_cross * 1e15, "fs", 3)
show("Product omega_c*depletion width / sqrt(kT/m)", wc * t_cross, "", 3)
show("Lower layer doping", N_plus / 1e6, "cm^-3")
show("Lower layer mobility", mobility_plus * 1e4, "cm2/Vs")
show("Skin depth in lower layer at fc", skin * 1e6, "um", 3)
show("Tunnelling energy E00", E00 * 1e3, "meV", 3)
show("Ratio E00/kT", E00 / VT, "", 3)
show("Trap capture cross-section", trap_section * 1e4, "cm2")
show("Upper bound of trap emission frequency", f_trap / 1e9, "GHz", 3)
print("success")
```

Running it gives:

```
Series resistance Rs: 5 ohm
Junction capacitance Cj: 10 fF
Time constant Rs*Cj: 50 fs
Cutoff frequency fc: 3.183 THz
Temperature: 300 K
Thermal voltage kT/q: 25.85 mV
Bias current I0: 10 microampere
Junction resistance Rj: 2585 ohm
Ratio r = Rs/Rj: 0.001934
Half-response frequency, ideal voltage source: 3.189 THz
Test signal amplitude: 1 mV
Simulated rectified current at f/fc = 0.05: 3.71 nA
Simulated rectified current at f/fc = 1.0: 1.863 nA
Simulated rectified current at f/fc = 2.0: 0.7461 nA
Junction power share at zero frequency: 0.9981
Junction power share at fc: 0.00193
Frequency where the power share halves: 0.1401 THz
Source resistance Ra: 50 ohm
Half-response frequency with Ra: 0.2955 THz
Parasitic capacitance: 5 fF
Cutoff with parasitic capacitance: 2.122 THz
GaAs doping: 2e+17 cm^-3
GaAs mobility: 3500 cm2/Vs
GaAs effective mass: 0.067 electron masses
GaAs relative permittivity: 12.9
Undepleted layer thickness: 100 nm
Band edge above Fermi level, Fermi statistics: 15.9 meV
Same, Boltzmann statistics: 20.1 meV
Band bending at operating point: 0.182 V
Depletion width: 33.4 nm
Contact area: 2.92 um2
Contact radius: 0.964 um
Capacitance from Poisson charge: 9.991 fF
Undepleted layer resistance R_epi: 3.05 ohm
Scattering time tau: 133 fs
Product omega_c*tau: 2.67
Plasma frequency: 4.32 THz
Peak of Re Z_epi at: 4.24 THz
Re Z_epi / R_epi at fc: 4
Series resistance at fc with inertia: 14.1 ohm
Series reactance at fc with inertia: 12.4 ohm
Squared voltage ratio at fc, constant Rs: 0.499
Squared voltage ratio at fc, inertia: 0.0981
Half-response frequency with inertia: 2.54 THz
Depletion width / sqrt(kT/m): 128 fs
Product omega_c*depletion width / sqrt(kT/m): 2.56
Lower layer doping: 5e+18 cm^-3
Lower layer mobility: 1500 cm2/Vs
Skin depth in lower layer at fc: 0.814 um
Tunnelling energy E00: 8.93 meV
Ratio E00/kT: 0.345
Trap capture cross-section: 1e-15 cm2
Upper bound of trap emission frequency: 2.88 GHz
success
```
